# Why indenyl slips more easily than cyclopentadienyl: a Hückel account: a numerical check

```python
"""
Result under test: in Hueckel theory the pi cost of turning an eta5 ligand
anion into a decoupled allyl anion plus remainder is 2(sqrt5-sqrt2)=1.64 |beta|
for cyclopentadienyl (Cp) and 1.34 |beta| for indenyl.
Symbols: x = orbital binding in |beta| relative to alpha (positive = bonding);
W = sum of occupation times x; t = scale of the two bonds linking the allyl
unit to the remainder (1 = intact eta5 ligand, 0 = idealised eta3 ligand);
cost = W(t=1)-W(t=0); advantage = cost(Cp)-cost(indenyl).
Atom order: C1 C2 C3 C3a C7a, then C4 C5 C6 C7 for indenyl.
"""
import numpy as np
from scipy import constants as const

FIVE_RING = [(0, 1), (1, 2), (2, 3), (3, 4), (4, 0)]
BENZO = [(3, 5), (5, 6), (6, 7), (7, 8), (8, 4)]
LINKS = [(2, 3), (4, 0)]
LIGANDS = {"Cp": (5, FIVE_RING, 6), "indenyl": (9, FIVE_RING + BENZO, 10)}


def bond_matrix(name, t=1.0, links=LINKS):
    size, bonds, _ = LIGANDS[name]
    matrix = np.zeros((size, size))
    for i, j in bonds:
        cut = (i, j) in links or (j, i) in links
        matrix[i, j] = matrix[j, i] = t if cut else 1.0
    return matrix


def fill(levels, electrons):
    """Total binding with electrons placed in the most bonding levels."""
    levels = np.sort(levels)[::-1]
    pairs, single = divmod(electrons, 2)
    return 2 * levels[:pairs].sum() + single * levels[pairs]


def binding(name, t=1.0, removed=0, links=LINKS):
    levels = np.linalg.eigvalsh(bond_matrix(name, t, links))
    return fill(levels, LIGANDS[name][2] - removed)


def cost(name, removed=0, t=0.0, links=LINKS):
    return binding(name, 1.0, removed) - binding(name, t, removed, links)


def link_order(name, t):
    """Mean pi bond order of the two link bonds."""
    _, vectors = np.linalg.eigh(bond_matrix(name, t))
    occupied = vectors[:, -(LIGANDS[name][2] // 2):]
    density = 2 * occupied @ occupied.T
    return np.mean([density[i, j] for i, j in LINKS])


def chain_binding(n):
    """Neutral even polyene from the closed-form chain levels."""
    return sum(4 * np.cos(k * np.pi / (n + 1)) for k in range(1, n // 2 + 1))


# Costs: diagonalisation against closed forms and symmetry polynomials
D = {name: cost(name) for name in LIGANDS}
assert abs(D["Cp"] - 2 * (np.sqrt(5) - np.sqrt(2))) < 1e-10
poly_roots = np.concatenate([np.roots([1, 2, -2, -3, 1]),
                             np.roots([1, -2, -4, 7, 3, -4])])
assert np.max(np.abs(poly_roots.imag)) < 1e-8
poly_roots = np.sort(poly_roots.real)
indenyl_levels = np.linalg.eigvalsh(bond_matrix("indenyl"))
assert np.allclose(poly_roots, indenyl_levels, atol=1e-8)
assert abs(binding("indenyl", 0) - (2 * np.sqrt(2) + 8)) < 1e-10
assert abs(D["Cp"] - 1.64) < 0.005 and abs(D["indenyl"] - 1.34) < 0.005
advantage = D["Cp"] - D["indenyl"]

# Benzo-ring stabilisation, relative to a separate butadiene unit
butadiene = chain_binding(4)
gain_eta5 = binding("indenyl") - binding("Cp") - butadiene
gain_eta3 = 8 - chain_binding(2) - butadiene
assert abs(gain_eta3 - gain_eta5 - advantage) < 1e-10

# Cost as the integral of the link bond order
nodes, weights = np.polynomial.legendre.leggauss(16)
nodes, weights = (nodes + 1) / 2, weights / 2
for name in LIGANDS:
    integral = 4 * sum(w * link_order(name, t) for t, w in zip(nodes, weights))
    assert abs(integral - D[name]) < 1e-7
for t in np.append(nodes, 1.0):
    assert link_order("indenyl", t) < link_order("Cp", t)


# Weak-link coefficient c in W(t)-W(0)=c*t^2, from fragment orbitals
def weak_link(name):
    matrix = bond_matrix(name, 0)
    full = bond_matrix(name, 1)
    xa, va = np.linalg.eigh(matrix[:3, :3])
    xr, vr = np.linalg.eigh(matrix[3:, 3:])
    coupling = va.T @ full[:3, 3:] @ vr
    total = nonbonding = 0.0
    for i, x_allyl in enumerate(xa):
        for j, x_rest in enumerate(xr):
            if x_allyl > -0.1 and x_rest < 0:
                part = 2 * coupling[i, j]**2 / (x_allyl - x_rest)
                total += part
                nonbonding += part if abs(x_allyl) < 1e-8 else 0
            elif x_allyl < -0.1 and x_rest > 0:
                total += 2 * coupling[i, j]**2 / (x_rest - x_allyl)
    return total, nonbonding


weak = {name: weak_link(name) for name in LIGANDS}
for name, closed, donor in [("Cp", 1 + np.sqrt(2), 2),
                            ("indenyl", 1 + 1 / np.sqrt(2), 4 / 3)]:
    step = 0.01
    numeric = (binding(name, step) - binding(name, 0)) / step**2
    assert abs(numeric - closed) < 2e-3  # finite-step error is of order step^2
    assert abs(weak[name][0] - closed) < 1e-9
    assert abs(weak[name][1] - donor) < 1e-9

# Radical counting and the role of the highest filled orbital
D_radical = {name: cost(name, removed=1) for name in LIGANDS}
homo = {name: np.sort(np.linalg.eigvalsh(bond_matrix(name)))[::-1]
        [LIGANDS[name][2] // 2 - 1] for name in LIGANDS}
for name in LIGANDS:
    assert abs(D[name] - D_radical[name] - homo[name]) < 1e-10
radical_advantage = D_radical["Cp"] - D_radical["indenyl"]
assert abs(radical_advantage) < 0.05 < advantage

# Other allyl positions in the five-membered ring of indenyl. Every bond leaving
# the allyl unit is cut: two for C1-C2-C3, but three for C2-C3-C3a and four for
# C3-C3a-C7a, benzo-ring bonds included, so the costs are not for equal cuts.
def cost_of_allyl(atoms):
    boundary = [b for b in LIGANDS["indenyl"][1]
                if (b[0] in atoms) != (b[1] in atoms)]
    return cost("indenyl", links=boundary)


site_cost = {"C1-C2-C3": cost_of_allyl((0, 1, 2)),
             "C2-C3-C3a": cost_of_allyl((1, 2, 3)),
             "C3-C3a-C7a": cost_of_allyl((2, 3, 4))}
assert min(site_cost, key=site_cost.get) == "C1-C2-C3"


# Neglected effect: overlap between bonded neighbours
def overlap_cost(name, overlap):
    totals = []
    for t in (1.0, 0.0):
        x = np.linalg.eigvalsh(bond_matrix(name, t))
        totals.append(fill(x / (1 + overlap * x), LIGANDS[name][2]))
    return totals[0] - totals[1]


# Neglected effect: donation into two empty metal orbitals
def metal_cost(name, strength, acceptor=-1.0):
    angles = np.deg2rad([72, 0, -72, -144, 144])
    size = LIGANDS[name][0]
    totals = []
    for t in (1.0, 0.0):
        matrix = np.zeros((size + 2, size + 2))
        matrix[:size, :size] = bond_matrix(name, t)
        matrix[size, size] = matrix[size + 1, size + 1] = acceptor
        bound = range(5) if t == 1.0 else range(3)
        for i in bound:
            for k, shape in enumerate((np.cos(angles[i]), np.sin(angles[i]))):
                matrix[i, size + k] = matrix[size + k, i] = strength * shape
        totals.append(fill(np.linalg.eigvalsh(matrix), LIGANDS[name][2]))
    return totals[0] - totals[1]


for name in LIGANDS:
    assert abs(metal_cost(name, 0.0) - D[name]) < 1e-10

# Neglected effect: electron repulsion (Pariser-Parr-Pople mean field)
BOND = 1.40          # angstrom
PPP_BETA = 2.4       # eV, magnitude
ONSITE = 11.0        # eV
COULOMB = const.e / (4 * np.pi * const.epsilon_0) / const.angstrom


def positions(name):
    radius = BOND / (2 * np.sin(np.pi / 5))
    points = [(radius * np.cos(a), radius * np.sin(a))
              for a in np.deg2rad([162, 90, 18, -54, -126])]
    if name == "indenyl":
        centre = -radius * np.cos(np.pi / 5) - BOND * np.sqrt(3) / 2
        points += [(BOND * np.cos(a), centre + BOND * np.sin(a))
                   for a in np.deg2rad([0, -60, -120, 180])]
    return np.array(points)


def ppp_energy(bonds, xy, electrons, onsite=ONSITE):
    distance = np.linalg.norm(xy[:, None] - xy[None, :], axis=2)
    if onsite > 0:
        gamma = 1 / np.sqrt(1 / onsite**2 + (distance / COULOMB)**2)
    else:
        gamma = np.zeros_like(distance)
    off = gamma - np.diag(np.diag(gamma))
    core = -PPP_BETA * bonds - np.diag(off.sum(axis=1))
    n_occ = electrons // 2
    _, vectors = np.linalg.eigh(-bonds)
    density = 2 * vectors[:, :n_occ] @ vectors[:, :n_occ].T
    for _ in range(3000):
        fock = core + np.diag(gamma @ np.diag(density)) - density * gamma / 2
        _, vectors = np.linalg.eigh(fock)
        new = 2 * vectors[:, :n_occ] @ vectors[:, :n_occ].T
        change = np.max(np.abs(new - density))
        density = 0.5 * density + 0.5 * new
        if change < 1e-9:
            break
    assert change < 1e-9
    fock = core + np.diag(gamma @ np.diag(density)) - density * gamma / 2
    energy = 0.5 * np.sum(density * (core + fock)) + off.sum() / 2
    return energy, density


pair = np.array([[0.0, 0.0], [BOND, 0.0]])
pair_gamma = 1 / np.sqrt(1 / ONSITE**2 + (BOND / COULOMB)**2)
pair_energy = ppp_energy(np.array([[0., 1.], [1., 0.]]), pair, 2)[0]
assert abs(pair_energy - (-2 * PPP_BETA + (ONSITE - pair_gamma) / 2)) < 1e-7
ppp_cost = {}
for name in LIGANDS:
    xy, count = positions(name), LIGANDS[name][2]
    for i, j in LIGANDS[name][1]:
        assert abs(np.linalg.norm(xy[i] - xy[j]) - BOND) < 1e-10
    whole = ppp_energy(bond_matrix(name), xy, count)[0]
    split, split_density = ppp_energy(bond_matrix(name, 0), xy, count)
    assert abs(np.trace(split_density[:3, :3]) - 4) < 1e-6
    free = [ppp_energy(bond_matrix(name, t), xy, count, 0)[0] for t in (0, 1)]
    assert abs((free[0] - free[1]) / PPP_BETA - D[name]) < 1e-7
    ppp_cost[name] = split - whole

# Worked example
BETA = 0.8           # eV, round thermochemical magnitude
k_ev = const.k / const.e
to_kj = const.e * const.N_A / 1000
gap_ev = advantage * BETA

print("Energies W and costs in |beta|; anion counting unless stated")
for name in LIGANDS:
    x = np.sort(np.linalg.eigvalsh(bond_matrix(name)))[::-1]
    shown = " ".join(f"{v:.4f}" for v in x[:LIGANDS[name][2] // 2])
    print(f"{name}: filled levels x = {shown}")
    print(f"{name}: W whole {binding(name):.4f}, W split {binding(name, 0):.4f},"
          f" cost {D[name]:.4f}")
print(f"Advantage of indenyl: {advantage:.4f} |beta|")
print(f"Butadiene W: {butadiene:.4f} |beta|")
print(f"Benzo gain, eta5: {gain_eta5:.4f}; eta3: {gain_eta3:.4f} |beta|")
for name in LIGANDS:
    print(f"{name}: link bond order at t=1 {link_order(name, 1):.4f},"
          f" at t=0.5 {link_order(name, 0.5):.4f}, mean over t {D[name]/4:.4f}")
    print(f"{name}: weak-link c {weak[name][0]:.4f},"
          f" of which allyl nonbonding donation {weak[name][1]:.4f}")
    print(f"{name}: HOMO x {homo[name]:.4f}, radical cost {D_radical[name]:.4f}")
print(f"Advantage with radical counting: {radical_advantage:.4f} |beta|")
for site, value in site_cost.items():
    print(f"Indenyl cost for allyl {site}: {value:.4f} |beta|")
print("Neglected effects (Cp cost, indenyl cost, advantage)")
a, b = (cost(n, t=0.5) for n in LIGANDS)
print(f"Links only halved, t=0.5: {a:.4f}, {b:.4f}, {a-b:.4f} |beta|")
a, b = (overlap_cost(n, 0.25) for n in LIGANDS)
print(f"Overlap 0.25: {a:.4f}, {b:.4f}, {a-b:.4f} |beta - alpha S|")
for strength in (0.25, 0.5, 0.75):
    a, b = (metal_cost(n, strength) for n in LIGANDS)
    print(f"Metal coupling {strength:.2f} |beta|: {a:.4f}, {b:.4f},"
          f" {a-b:.4f} |beta|")
a, b = ppp_cost["Cp"], ppp_cost["indenyl"]
print(f"PPP inputs: resonance {PPP_BETA} eV, on-site {ONSITE} eV, bond {BOND:.2f} A")
print(f"PPP mean field, Ohno repulsion: {a:.3f}, {b:.3f}, {a-b:.3f} eV")
print(f"PPP without repulsion: {D['Cp']*PPP_BETA:.3f},"
      f" {D['indenyl']*PPP_BETA:.3f}, {advantage*PPP_BETA:.3f} eV")
print(f"Example: |beta| = {BETA} eV")
print(f"Cp cost {D['Cp']*BETA:.3f} eV, indenyl cost {D['indenyl']*BETA:.3f} eV")
print(f"Difference {gap_ev:.3f} eV = {gap_ev*to_kj:.1f} kJ/mol")
for temperature in (298, 400):
    full = np.exp(gap_ev / (k_ev * temperature))
    half = np.exp(gap_ev / (2 * k_ev * temperature))
    print(f"{temperature} K: kT {k_ev*temperature:.4f} eV, factor if all enters"
          f" {full:.2e}, if half enters {half:.2e}")
print("verified")
```

Output:

```
Energies W and costs in |beta|; anion counting unless stated
Cp: filled levels x = 2.0000 0.6180 0.6180
Cp: W whole 6.4721, W split 4.8284, cost 1.6437
indenyl: filled levels x = 2.3226 1.5450 1.1935 0.7293 0.2950
indenyl: W whole 12.1707, W split 10.8284, cost 1.3423
Advantage of indenyl: 0.3014 |beta|
Butadiene W: 4.4721 |beta|
Benzo gain, eta5: 1.2264; eta3: 1.5279 |beta|
Cp: link bond order at t=1 0.6472, at t=0.5 0.4564, mean over t 0.4109
Cp: weak-link c 2.4142, of which allyl nonbonding donation 2.0000
Cp: HOMO x 0.6180, radical cost 1.0257
indenyl: link bond order at t=1 0.5659, at t=0.5 0.3641, mean over t 0.3356
indenyl: weak-link c 1.7071, of which allyl nonbonding donation 1.3333
indenyl: HOMO x 0.2950, radical cost 1.0473
Advantage with radical counting: -0.0216 |beta|
Indenyl cost for allyl C1-C2-C3: 1.3423 |beta|
Indenyl cost for allyl C2-C3-C3a: 2.3544 |beta|
Indenyl cost for allyl C3-C3a-C7a: 2.8701 |beta|
Neglected effects (Cp cost, indenyl cost, advantage)
Links only halved, t=0.5: 1.1263, 0.9501, 0.1761 |beta|
Overlap 0.25: 1.1183, 0.8331, 0.2853 |beta - alpha S|
Metal coupling 0.25 |beta|: 1.7513, 1.4147, 0.3366 |beta|
Metal coupling 0.50 |beta|: 2.0501, 1.6403, 0.4098 |beta|
Metal coupling 0.75 |beta|: 2.4526, 1.9723, 0.4803 |beta|
PPP inputs: resonance 2.4 eV, on-site 11.0 eV, bond 1.40 A
PPP mean field, Ohno repulsion: 4.028, 3.361, 0.666 eV
PPP without repulsion: 3.945, 3.221, 0.723 eV
Example: |beta| = 0.8 eV
Cp cost 1.315 eV, indenyl cost 1.074 eV
Difference 0.241 eV = 23.3 kJ/mol
298 K: kT 0.0257 eV, factor if all enters 1.20e+04, if half enters 1.09e+02
400 K: kT 0.0345 eV, factor if all enters 1.09e+03, if half enters 3.30e+01
verified
```
